# Incremental Fock construction in Hartree–Fock: screening savings, accumulated error and stalling, part 1

(Sections cited here and not found follow in the second part.)

## Definitions and conventions

The setting is closed-shell Hartree–Fock theory in a basis of \(n\) real functions \(\phi_\mu\), with overlap matrix \(S\) and one-electron matrix \(h\). Hartree atomic units are used (1 hartree = 27.211386 eV, 1 bohr = 0.529177 angstrom). The two-electron integrals are
\[
(\mu\nu|\lambda\sigma)=\iint \frac{\phi_\mu(1)\phi_\nu(1)\,\phi_\lambda(2)\phi_\sigma(2)}{r_{12}}\,d^3r_1\,d^3r_2 ,
\]
unchanged under \(\mu\leftrightarrow\nu\), \(\lambda\leftrightarrow\sigma\) and exchange of the two pairs. For a symmetric matrix \(X\),
\[
G[X]_{\mu\nu}=\sum_{\lambda\sigma}X_{\lambda\sigma}\left[(\mu\nu|\lambda\sigma)-\tfrac12(\mu\lambda|\nu\sigma)\right],
\]
\[
F=h+G[D],\qquad E[D]=\mathrm{Tr}\,D\left(h+\tfrac12G[D]\right)+E_{\rm nuc}.
\]
Given a Fock matrix, solve \(FC=SCe\) with \(C^TSC=1\) and form \(P[F]=2C_oC_o^T\) from the occupied (lowest) columns. The converged density and energy are \(D^*\) and \(E^*\). The SCF iteration is simple damping,
\[
D_{k+1}=D_k+\alpha\,(P_k-D_k),\qquad P_k=P[\tilde F_k],\qquad 0<\alpha\le1,
\]
where \(\tilde F_k=h+\tilde G_k\) is the matrix actually built. Write \(\Delta D_k=D_k-D_{k-1}\), \(D_{-1}=0\), and \(\delta_k=\max|\Delta D_k|\). The symbol \(\max|\cdot|\) means the largest element in absolute value.

Since \(G\) is linear, \(G[D_k]=G[D_{k-1}]+G[\Delta D_k]\). A full build contracts the integrals with \(X=D_k\); an incremental build contracts them with \(X=\Delta D_k\) and adds the result to \(\tilde G_{k-1}\). An exchange–correlation potential is nonlinear in the density, so in Kohn–Sham theory only the Coulomb and exact-exchange parts can be treated this way.

## One integral by hand

Take a single term \(g=wD\), with one integral \(w>0\) and one density element \(D\). Let the increments be \(\Delta D_k=Cr^k\), \(k=0,1,2,\dots\), with \(0<r<1\), and skip an increment when \(w\,\Delta D_k<\tau\).

The increment is kept while \(wCr^k\ge\tau\), that is while \(k\le\ln(wC/\tau)/\ln(1/r)\). The number of kept steps is \(k_w=\lfloor\ln(wC/\tau)/\ln(1/r)\rfloor+1\). After that the integral is never evaluated again: this is the saving. The neglected amount is the geometric tail
\[
\sum_{k\ge k_w}wCr^k=\frac{wCr^{k_w}}{1-r}.
\]
Step \(k_w\) is skipped, so \(wCr^{k_w}<\tau\). Step \(k_w-1\) is kept (when \(k_w\ge1\)), so \(wCr^{k_w-1}\ge\tau\) and \(wCr^{k_w}\ge r\tau\). Hence
\[
\frac{r\tau}{1-r}\le\text{neglected}<\frac{\tau}{1-r}.
\]
With the chosen values \(wC=0.03\) hartree, \(\tau=10^{-8}\) hartree and \(r=0.5\): \(\ln(3\times10^6)=14.91\), divided by \(\ln2=0.693\) gives 21.5, so \(k_w=22\), and the tail is \(0.03\times2^{-22}\times2=1.431\,\tau\), between \(\tau\) and \(2\tau\). For \(r=0.9\), \(k_w=142\) and explicit summation gives \(9.540\,\tau\), between \(9\tau\) and \(10\tau\).

Each skipped piece is below \(\tau\), yet the total need not be: for \(r\ge\frac12\) and \(k_w\ge1\) the lower bound \(r\tau/(1-r)\) is already at least \(\tau\). The total does not grow with the number of iterations either; it is set by the convergence rate. For an alternating sequence, \(r\to-r\) with screening on the magnitude, the tail has magnitude \(wCr^{k_w}/(1+r)<\tau\), so cancellation helps. Finally, a full build at the limit \(D=C/(1-r)\) tests \(wD\gg\tau\), keeps the term and has no error: a rebuild erases the history. Only if \(wD<\tau\) does the full build drop the term too, and that loss is the floor.

## The screening test

The Coulomb form \((f|g)\) is positive, because in Fourier space \((f|f)=\int\frac{d^3k}{(2\pi)^3}\frac{4\pi}{k^2}|\hat f|^2\ge0\). Then \((f+tg|f+tg)=(f|f)+2t(f|g)+t^2(g|g)\ge0\) for all real \(t\), and a quadratic with no sign change has a non-positive discriminant: \((f|g)^2\le(f|f)(g|g)\). With \(f=\phi_\mu\phi_\nu\), \(g=\phi_\lambda\phi_\sigma\),
\[
|(\mu\nu|\lambda\sigma)|\le w\equiv Q_{\mu\nu}Q_{\lambda\sigma},\qquad Q_{\mu\nu}=(\mu\nu|\mu\nu)^{1/2}.
\]
One integral feeds Coulomb terms through \(X_{\mu\nu}\), \(X_{\lambda\sigma}\) and exchange terms through \(X_{\mu\lambda}\), \(X_{\nu\sigma}\), \(X_{\mu\sigma}\), \(X_{\nu\lambda}\). Let \(d\) be the largest of these six magnitudes. The quartet is skipped if \(wd<\tau\). This test has the full permutational symmetry of the integral, so \(\tilde G\) stays symmetric, and every skipped product obeys \(|{\rm integral}|\,|X|\le wd<\tau\).

In an incremental step \(d\le\delta_k\), so a kept quartet must satisfy \(w\ge\tau/\delta_k\). That set of quartets shrinks as \(\delta_k\) falls and is empty once \(Q_{\max}^2\delta_k<\tau\). The statement requires a fixed \(\tau\): with a threshold proportional to \(\delta_k\) the set would never shrink.

## How fast the work falls

A model gives the rate. Place normalized s Gaussians \((2a_0/\pi)^{3/4}e^{-a_0|\mathbf r-\mathbf A|^2}\) on a chain of spacing \(a\). For centres a distance \(R\) apart with midpoint \(\mathbf M\), \(|\mathbf r-\mathbf A|^2+|\mathbf r-\mathbf B|^2=2|\mathbf r-\mathbf M|^2+R^2/2\), so the product is \(e^{-a_0R^2/2}\) times the unit charge \((2a_0/\pi)^{3/2}e^{-2a_0|\mathbf r-\mathbf M|^2}\), whose transform has modulus \(e^{-k^2/8a_0}\). Its self-repulsion is
\[
Q_0^2=\int\frac{4\pi k^2dk}{(2\pi)^3}\frac{4\pi}{k^2}e^{-k^2/4a_0}=\frac2\pi\cdot\frac12\sqrt{4\pi a_0}=2\sqrt{a_0/\pi},
\]
and \(Q=Q_0e^{-a_0R^2/2}\). For pairs separated by \(m\) and \(m'\) sites, \(w\delta\ge\tau\) reads \(Q_0^2\delta\,e^{-a_0a^2(m^2+m'^2)/2}\ge\tau\), or
\[
m^2+m'^2\le\rho^2=\frac{2L}{a_0a^2},\qquad L=\ln\frac{Q_0^2\delta}{\tau}.
\]
A chain of \(N\) sites has \(N-|m|\) ordered pairs with signed separation \(m\), so the count is \(\sum(N-|m|)(N-|m'|)\) over the disc. For \(\rho<N\), replace the sum by an integral. In polar coordinates \(\int1=\pi\rho^2\), \(\int|x|=(\rho^3/3)\cdot4\) and \(\int|xy|=(\rho^4/4)\cdot2\), giving
\[
N_{\rm kept}\approx N^2\pi\rho^2-\tfrac83N\rho^3+\tfrac12\rho^4 .
\]
Choose \(a_0=0.25\) bohr\(^{-2}\), \(a=2.0\) bohr (1.0584 angstrom), \(N=20\), \(\tau=10^{-8}\). Then \(Q_0^2=0.5642\) hartree and \(a_0a^2=1\). For \(\delta=1\), \(L=17.848\), \(\rho^2=35.697\), and the formula gives \(44858-11375+637=34120\). Counting with numerically evaluated integrals gives 33280. For \(\delta=10^{-2},10^{-4},10^{-6}\) the counts are 28056, 18940, 8836 against 26364, 18029, 8946; the differences are lattice graininess.

The work depends on \(\ln\delta\): a millionfold smaller density change cuts it only about fourfold here. If \(\delta_k=Cr^k\), then \(L\) falls linearly in \(k\). In \(d\) dimensions the two separation vectors fill a ball in \(2d\) dimensions. Its volume follows from \(\int e^{-x^2}d^{2d}x=\pi^d=A\int_0^\infty x^{2d-1}e^{-x^2}dx=A\,(d-1)!/2\), where \(A\) is the area of the unit sphere, so the volume is \(A\rho^{2d}/2d=\pi^d\rho^{2d}/d!\), and \(N_{\rm kept}\approx N^2\pi^d\rho^{2d}/d!\propto L^d\) when boundaries are ignored. For \(d=3\), \(\rho^2=400\), the exact lattice count is 1.0050 times this volume. The factor \(N^2\) remains, because \(w\) knows nothing of the distance between the two pairs.

## The accumulated error

Split each build into kept and skipped parts, \(G[X_j]=G^{{\rm kept},j}[X_j]+G^{{\rm skip},j}[X_j]\). Let the last full build be at step \(j_0\), so \(X_{j_0}=D_{j_0}\), \(X_j=\Delta D_j\) afterwards, and \(\sum_{j=j_0}^kX_j=D_k\). The algorithm holds \(\tilde G_k=\sum_jG^{{\rm kept},j}[X_j]\), and linearity gives \(G[D_k]=\sum_jG[X_j]\). Subtracting,
\[
\varepsilon_k\equiv\tilde G_k-G[D_k]=-\sum_{j=j_0}^{k}G^{{\rm skip},j}[X_j].
\]
The triangle and Schwarz inequalities give a bound that needs no integrals beyond \(Q\):
\[
|\varepsilon_{k,\mu\nu}|\le B_{k,\mu\nu}=\sum_{j=j_0}^kb_{j,\mu\nu},
\]
\[
b_{j,\mu\nu}=\sum_{\lambda\sigma}^{\rm skip}Q_{\mu\nu}Q_{\lambda\sigma}|X_{j,\lambda\sigma}|+\tfrac12\sum_{\lambda\sigma}^{\rm skip}Q_{\mu\lambda}Q_{\nu\sigma}|X_{j,\lambda\sigma}| .
\]
Each sum has at most \(n^2\) terms below \(\tau\), so \(B_k\le\frac32n^2\tau\,(k-j_0+1)\). This linear bound holds with no assumption on the SCF.

Now assume \(\delta_k\le Cr^k\). A skipped term is below \(\tau\) and also below \(wCr^k\). The first \(k_w\) steps (those with \(wCr^k\ge\tau\); a term can be skipped there because its own \(d\) is smaller than \(\delta_k\)) contribute less than \(\tau\) each, and the rest at most \(wCr^{k_w}/(1-r)<\tau/(1-r)\). Per term,
\[
\text{neglected}\le\tau\left[k_w+\frac1{1-r}\right],
\]
independent of the number of iterations. Heavy damping pushes \(r\) toward 1 and cuts the same total density change into smaller pieces, more of which fall under \(\tau\). Lowering the threshold to \(\tau'=\tau(1-r)\) turns the bound into \(\tau[(1-r)k_w+1]\), with \(k_w\) evaluated at \(\tau'\). Since \(1-r\le\ln(1/r)\), this is at most \(\tau[\ln(wC/\tau')+2]\) when \(wC\ge\tau'\), so the damping is compensated up to a logarithm, at the price of raising \(L\) by \(\ln[1/(1-r)]\).

## Feedback: freezing and stalling

The geometric assumption is not automatic, because \(\tilde F_k\) determines the next density. From the damping rule, \(P_{k-1}-D_{k-1}=\Delta D_k/\alpha\), and
\[
P_{k-1}-D_k=P_{k-1}-D_{k-1}-\Delta D_k=\frac{1-\alpha}{\alpha}\Delta D_k .
\]
Writing \(P_k-D_k=(P_k-P_{k-1})+(P_{k-1}-D_k)\) gives the exact recursion
\[
\Delta D_{k+1}=(1-\alpha)\Delta D_k+\alpha\,(P_k-P_{k-1}).
\]
For a small change \(F\to F+V\), expand \(\delta C_i=\sum_pC_pu_{pi}\). Orthonormality makes the occupied block of \(u\) antisymmetric, and it drops out of \(\delta P=2\sum_i(\delta C_iC_i^T+C_i\delta C_i^T)\). Projecting the first-order eigenvalue equation on a virtual \(C_a\) gives \(V_{ai}+e_au_{ai}=e_iu_{ai}\), where \(V_{ai}=C_a^TVC_i\). Therefore
\[
\delta P=\chi[V]=2\sum_{ia}\frac{V_{ai}}{e_i-e_a}\left(C_aC_i^T+C_iC_a^T\right),
\]
which requires a nonzero gap, and near the solution
\[
\Delta D_{k+1}=(1-\alpha)\Delta D_k+\alpha\,\chi\!\left[G^{{\rm kept},k}[\Delta D_k]\right]+\text{second order}.
\]
With exact builds, a mode with \(\chi G\) eigenvalue \(\lambda\) decays at the rate \(r=1-\alpha(1-\lambda)\).

If nothing is kept at step \(k\), then \(P_k=P_{k-1}\) and \(\Delta D_{k+1}=(1-\alpha)\Delta D_k\) exactly. Every \(wd\) shrinks, nothing is kept at \(k+1\), and by induction the matrix \(\tilde F\) is frozen for good. The density slides to \(P[\tilde F]\) and all internal criteria signal convergence. Indeed \(\tilde FPS=2SC_oe_oC_o^TS\) is symmetric, so \(\tilde FPS-SP\tilde F=0\). The exact Fock matrix is \(\tilde F-\varepsilon\), with \(\varepsilon=\tilde G-G[P]\), so the true commutator is \(-(\varepsilon PS-SP\varepsilon)\). An error vector computed from \(\tilde F\), as in DIIS, cannot see it.

Freezing is not guaranteed. The operator \(\chi G^{\rm kept}\) is a truncation of \(\chi G\), and cancellations among the terms of \(G[\Delta D]\) are lost when only the larger ones are retained. The skipped part of one step is at most \(\frac32n^2\tau\) per element, so the exact contraction governs while \(\delta_k\) is large against the density response to that part; once the two are comparable, contraction of the exact map no longer implies contraction of the truncated one. If the gain of the recursion reaches 1 at some amplitude, \(\delta_k\) stops falling there, the saturation bound no longer applies, and only the linear bound remains. The linearized recursion and the mask are unchanged under \(\Delta D\to c\,\Delta D\), \(\tau\to c\tau\), so within the linearized dynamics a stalled sequence at threshold \(\tau\) maps onto a stalled sequence at \(c\tau\) with \(c\) times the amplitude. A tighter threshold therefore lowers the stalled solution in proportion without eliminating it; whether a given run enters it is a separate question, and \(\tau\) was not varied in the example below.

## The energy error

By construction \(P=P[h+\varepsilon+G[P]]\): the final \(P\) solves Hartree–Fock exactly for the one-electron matrix \(h+\varepsilon\). Put \(\varepsilon=su\), let \(P_s=D^*+sD_1+O(s^2)\) (a stable, gapped solution is assumed), and define \(W(s)=E[P_s]+s\,\mathrm{Tr}\,P_su\). Integral symmetry gives \(\mathrm{Tr}\,AG[B]=\mathrm{Tr}\,BG[A]\), so \(dE=\mathrm{Tr}\,dP\,(h+G[P])\) and
\[
\frac{dW}{ds}=\mathrm{Tr}\,\frac{dP_s}{ds}\left(h+su+G[P_s]\right)+\mathrm{Tr}\,P_su .
\]
The first term vanishes: as shown above, \(dP_s/ds\) contains only products \(C_aC_i^T\) and their transposes, and the bracket, being diagonal in the orbitals of \(P_s\), has no occupied–virtual elements. Integrating, \(W=E^*+s\,\mathrm{Tr}D^*u+\frac12s^2\,\mathrm{Tr}D_1u+O(s^3)\). Subtract \(s\,\mathrm{Tr}P_su=s\,\mathrm{Tr}D^*u+s^2\,\mathrm{Tr}D_1u+O(s^3)\), and write \(\delta D=P-D^*\):
\[
E[P]-E^*=-\tfrac12\mathrm{Tr}\,\delta D\,\varepsilon+O(\varepsilon^3).
\]
The exact functional is thus wrong only at second order. But an incremental code reports the energy made from \(\tilde G=G[P]+\varepsilon\):
\[
E_{\rm rep}=E[P]+\tfrac12\mathrm{Tr}\,P\varepsilon=E[P]+\tfrac12\mathrm{Tr}\,D^*\varepsilon+\tfrac12\mathrm{Tr}\,\delta D\,\varepsilon=E^*+\tfrac12\mathrm{Tr}\,D^*\varepsilon+O(\varepsilon^3).
\]
The second-order pieces cancel and a first-order error of either sign remains. The variational principle protects \(E[P]\), not \(E_{\rm rep}\), which can lie below \(E^*\).

## The algorithm

1. Compute \(Q\). Choose \(\tau\), a tolerance \(\eta\) larger than the bound \(\max b\) of one full build, a rebuild period \(m\), and a switch value \(\delta_{\rm sw}\).
2. At step \(k\) form \(\Delta D_k\), its mask and \(b_k\).
3. Choose a full build if \(k=0\); if \(\max(B+b_k)>\eta\), or \(m\) steps have passed since the last one; if \(\delta_k\) has fallen below \(\delta_{\rm sw}\) at this or any earlier step; if geometry, basis or \(\tau\) changed; or if \(\delta_k\) is comparable to \(\max|D_k|\), when almost nothing is saved.
4. Full build: \(\tilde G=G^{\rm kept}[D_k]\), \(B=b[D_k]\). Otherwise: \(\tilde G\leftarrow\tilde G+G^{\rm kept}[\Delta D_k]\), \(B\leftarrow B+b_k\).
5. Diagonalize, update \(D\), and accept convergence only on a step that used a full build.

The \(\eta\) rule guarantees \(\max|\varepsilon_k|\le\eta\); the periodic rule guarantees \(\frac32n^2\tau m\). A change of geometry or basis changes the integrals, so the stored \(\tilde G\) belongs to another operator; a tightened \(\tau\) does not recover what was dropped earlier.

We have seen how screening reduces the work as the density change falls, how the skipped terms accumulate and can freeze or stall the iteration, and why the reported energy is wrong at first order while periodic or bound-triggered full builds limit the Fock error. What remains is to test these results numerically on a linear H\(_{10}\) chain, with and without rebuilds.
